**Size dependence of complete metal-particle oxidation**

For a compact sphere of \(N\) metal atoms, the size-dependent part of the oxidation free energy per metal atom is \((36\pi)^{1/3}sN^{-1/3}\), with \(s=\gamma_{\rm ox}v_{\rm ox}^{2/3}-\gamma_{\rm M}v_{\rm M}^{2/3}\). Here \(\gamma\) is the surface free energy and \(v\) the volume per metal atom, so shrinking favours the oxide, to leading order, if and only if \(s<0\). The program counts missing bonds in clusters cut from two lattices and asserts that the surface costs agree with the formula within 3%, in cases where comparing \(\gamma\) or \(\gamma v\) gives the wrong trend. It also asserts that equilibrium pressures and the critical radius, found as roots of the total free energies, agree with the closed formulas. Further assertions cover the rotational sum of O₂, the surface cost of the last atom, elastic relaxation, the adsorption formula and the direction of the adsorption-shifted equilibrium. For rough copper/Cu₂O values at 700 K and a 5 nm metal radius, the clean-surface term is −0.030 eV per Cu atom and the equilibrium pressure for clean surfaces falls to 0.13 of its bulk value. Oxygen adsorption reduces this term to −0.003 eV, and a void as large as the original metal core changes the clean-surface term to +0.024 eV.

## Verification by program

```python
"""
Result under test: when a compact sphere of N metal atoms oxidizes completely
to a compact oxide sphere, the reaction free energy per metal atom is
    dG/N = dg_bulk + (36 pi)^(1/3) * s * N^(-1/3),
    s = gamma_ox * v_ox^(2/3) - gamma_M * v_M^(2/3),
so shrinking favours the oxide if and only if s < 0 (leading order in size).
gamma: surface free energy; v: volume per METAL atom; y: O atoms per metal atom;
mu: chemical potential of O relative to half an O2 molecule at 0 K.
Internal units: eV, nm, K; pressures in Torr. Material data are rough values
in the regime of copper and Cu2O.
"""
import numpy as np
from math import comb
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial import cKDTree

J_M2 = 1e-18 / sc.e       # J/m2 in eV/nm2; also GPa in eV/nm3
SHAPE = (36 * np.pi) ** (1 / 3)

# ---------- Test on explicit atomic clusters with nearest-neighbour bonds ----------
rng = np.random.default_rng(4)
grid = np.array(np.meshgrid(*[np.arange(-15, 16)] * 3)).reshape(3, -1).T
fcc_points = grid[grid.sum(axis=1) % 2 == 0] / np.sqrt(2)   # bond length 1
cubic_points = grid * 1.2                                   # bond length 1.2


def missing_bond_cost(points, bond, neighbours, number):
    """Mean excess energy per atom, for unit bond energy, of cut spheres."""
    costs = []
    for _ in range(12):
        centre = rng.uniform(-0.5, 0.5, 3) * bond
        distance = np.linalg.norm(points - centre, axis=1)
        cluster = points[np.argsort(distance)[:number]]
        bonds = len(cKDTree(cluster).query_pairs(1.05 * bond))
        costs.append(neighbours / 2 - bonds / number)
    return np.mean(costs)


def averaged_gamma(volume, bond, neighbours):
    """Orientation-averaged surface energy for unit bond energy."""
    return neighbours * bond / (8 * volume)


v_fcc, v_cubic = 1 / np.sqrt(2), 1.2 ** 3
g_fcc = averaged_gamma(v_fcc, 1.0, 12)
g_cubic = averaged_gamma(v_cubic, 1.2, 6)
sizes = (400, 3200)
cost_fcc = [missing_bond_cost(fcc_points, 1.0, 12, n) for n in sizes]
cost_cubic = [missing_bond_cost(cubic_points, 1.2, 6, n) for n in sizes]
for n, cf, cc in zip(sizes, cost_fcc, cost_cubic):
    # 3 percent allows for the lattice roughness of small cut spheres
    assert abs(cf / (SHAPE * g_fcc * v_fcc ** (2 / 3) * n ** (-1 / 3)) - 1) < 0.03
    assert abs(cc / (SHAPE * g_cubic * v_cubic ** (2 / 3) * n ** (-1 / 3)) - 1) < 0.03

print("Lattice clusters: metal fcc, oxide units simple cubic")
print("(energies in metal bond energies, lengths in metal bonds)")
for strength, wrong_rule in ((1.9, "gamma*v"), (2.6, "gamma")):
    s_lattice = strength * g_cubic * v_cubic ** (2 / 3) - g_fcc * v_fcc ** (2 / 3)
    trend = [strength * c - f for c, f in zip(cost_cubic, cost_fcc)]
    shrinking_helps = trend[0] < trend[1]
    assert shrinking_helps == (s_lattice < 0)
    if wrong_rule == "gamma*v":
        wrong_answer = strength * g_cubic * v_cubic < g_fcc * v_fcc
    else:
        wrong_answer = strength * g_cubic < g_fcc
    assert wrong_answer != shrinking_helps
    print(f" oxide bond {strength}: s = {s_lattice:.3f}; rule '{wrong_rule}' fails")
    for n, t in zip(sizes, trend):
        formula = SHAPE * s_lattice * n ** (-1 / 3)
        print(f"  N = {n}: surface term counted {t:.3f}, formula {formula:.3f}")

# ---------- Rough copper / Cu2O parameters ----------
T = 700.0
kT = sc.k * T / sc.e
v_M, v_ox = 0.012, 0.020
gamma_M_SI, gamma_ox_SI = 1.8, 0.8
gamma_M, gamma_ox = gamma_M_SI * J_M2, gamma_ox_SI * J_M2
y, dh = 0.5, -0.9
bond_O2, quantum_O2 = 0.121, 0.196      # nm, eV
mass_O2 = 32 * sc.atomic_mass
rot_B = sc.hbar ** 2 / (2 * (mass_O2 / 4) * (bond_O2 * 1e-9) ** 2) / sc.e


def mu_oxygen(log_p):
    """Ideal-gas O chemical potential; log_p = ln(pressure in Torr)."""
    log_translation = (1.5 * np.log(2 * np.pi * mass_O2 * sc.k * T / sc.h ** 2)
                       + np.log(sc.k * T / sc.torr) - log_p)
    rotation = kT / (2 * rot_B)         # only odd rotational levels occur
    vibration = 1 / (1 - np.exp(-quantum_O2 / kT))
    return -0.5 * kT * (log_translation + np.log(3 * rotation * vibration))


J = np.arange(1, 400, 2)
rotational_sum = np.sum((2 * J + 1) * np.exp(-rot_B * (J * (J + 1) - 2) / kT))
assert abs(rotational_sum / (kT / (2 * rot_B)) - 1) < 0.01


def surface_energy(number, volume, gamma):
    radius = (3 * number * volume / (4 * np.pi)) ** (1 / 3)
    return gamma * 4 * np.pi * radius ** 2


def reaction_energy(number, mu, g_metal=gamma_M):
    """Total free energy of complete oxidation of one particle."""
    return (number * (dh - y * mu) + surface_energy(number, v_ox, gamma_ox)
            - surface_energy(number, v_M, g_metal))


def atoms(radius):
    return 4 * np.pi * radius ** 3 / (3 * v_M)


s_M, s_ox = gamma_M * v_M ** (2 / 3), gamma_ox * v_ox ** (2 / 3)
s = s_ox - s_M
mu_bulk = dh / y
logp_bulk = brentq(lambda x: dh - y * mu_oxygen(x), -150, 20)
print("Copper-like example (rough inputs)")
print(f"T = {T:.0f} K, kT = {kT:.5f} eV")
print(f"v_M = {v_M:.3f} nm3, v_ox = {v_ox:.3f} nm3 per metal atom")
print(f"gamma_M = {gamma_M_SI} J/m2, gamma_ox = {gamma_ox_SI} J/m2")
print(f"1 J/m2 = {J_M2:.4f} eV/nm2; y = {y}; bulk dh = {dh} eV per metal atom")
print(f"O2 bond = {bond_O2} nm, vibrational quantum = {quantum_O2} eV")
print(f"gamma*v^(2/3): metal {s_M:.4f} eV, oxide {s_ox:.4f} eV, s = {s:.4f} eV")
print(f"largest gamma_ox for s < 0: {gamma_M_SI*(v_M/v_ox)**(2/3):.3f} J/m2")
print(f"smallest gamma_M for s < 0: {gamma_ox_SI*(v_ox/v_M)**(2/3):.3f} J/m2")
print(f"mu_O at 1 Torr = {mu_oxygen(0.0):.3f} eV; bulk equilibrium {mu_bulk:.3f} eV")
print(f"bulk equilibrium pressure = {np.exp(logp_bulk):.2e} Torr")
for R in (10.0, 5.0, 2.5):
    N = atoms(R)
    term = 3 * v_M ** (1 / 3) * s / R
    logp = brentq(lambda x: reaction_energy(N, mu_oxygen(x)) / N, -150, 20)
    log_ratio = 6 * v_M ** (1 / 3) * s / (y * kT * R)
    assert abs(reaction_energy(N, mu_bulk) / N - term) < 1e-9
    assert abs(logp - logp_bulk - log_ratio) < 1e-7
    print(f"R = {R} nm: N = {N:.0f}, surface term = {term:.4f} eV/atom")
    print(f"  p_eq = {np.exp(logp):.2e} Torr, p_eq/p_bulk = {np.exp(log_ratio):.3f}")

# Critical radius when the gas is at one third of the bulk equilibrium pressure
mu_low = mu_oxygen(logp_bulk - np.log(3))
dg_low = dh - y * mu_low
R_crit = -3 * v_M ** (1 / 3) * s / dg_low
R_root = brentq(lambda r: reaction_energy(atoms(r), mu_low) / atoms(r), 1, 100)
assert abs(R_crit / R_root - 1) < 1e-7
assert reaction_energy(atoms(0.9 * R_crit), mu_low) < 0
assert reaction_energy(atoms(1.1 * R_crit), mu_low) > 0
print(f"at p_bulk/3: dg = {dg_low:.4f} eV/atom, clean-surface critical radius = {R_crit:.2f} nm")

# ---------- Last-atom cost and neglected effects for a 5 nm particle ----------
R = 5.0
N = atoms(R)
R_ox = R * (v_ox / v_M) ** (1 / 3)
base = 3 * v_M ** (1 / 3) * s / R
mean_M, mean_ox = 3 * gamma_M * v_M / R, 3 * gamma_ox * v_ox / R_ox
last_atom = (surface_energy(N + 0.5, v_M, gamma_M)
             - surface_energy(N - 0.5, v_M, gamma_M))
assert abs(last_atom / (2 * gamma_M * v_M / R) - 1) < 1e-5
print(f"5 nm metal, oxide radius {R_ox:.2f} nm")
print(f" mean surface cost: metal {mean_M:.4f}, oxide {mean_ox:.4f} eV/atom")
print(f" surface cost of last metal atom = {last_atom:.4f} eV")


def elastic_gain(stress, radius, volume, bulk_modulus):
    """Elastic relaxation energy per metal atom (surface stress in eV/nm2)."""
    formula = -(2 * stress / radius) ** 2 * volume / (2 * bulk_modulus)

    def strained(x):
        return volume * (0.5 * bulk_modulus * x ** 2
                         + 3 * stress / radius * ((1 + x) ** (2 / 3) - 1))
    found = minimize_scalar(strained, bounds=(-0.05, 0.05), method="bounded",
                            options={"xatol": 1e-9}).fun
    assert abs(found / formula - 1) < 0.03   # formula is leading order in strain
    return formula


K_M, K_ox = 140.0, 110.0
elastic = (elastic_gain(gamma_ox, R_ox, v_ox, K_ox * J_M2)
           - elastic_gain(gamma_M, R, v_M, K_M * J_M2))
curvature_length = 0.1
curvature = 2 * curvature_length * (mean_M / R + mean_ox / R_ox)
slope_M, slope_ox, warming = 2e-4, 1e-4, 400.0     # J/m2/K, J/m2/K, K
thermal = warming * (mean_M * slope_M / gamma_M_SI - mean_ox * slope_ox / gamma_ox_SI)
cube = mean_ox * (6 / SHAPE - 1)
hollow_area = R ** 2 + (R ** 3 + R_ox ** 3) ** (2 / 3)
hollow = mean_ox * (hollow_area / R_ox ** 2 - 1)

site_density, site_energy = 7.5, -2.3              # nm^-2, eV per O atom


def gamma_lowering(mu):
    """Lowering of the metal surface energy by independent adsorption sites."""
    return site_density * kT * np.log1p(np.exp((mu - site_energy) / kT))


x_test = 0.7
occupations = sum(comb(12, k) * np.exp(k * x_test) for k in range(13))
direct = site_density * kT * np.log(occupations) / 12
assert abs(direct / gamma_lowering(site_energy + x_test * kT) - 1) < 1e-10
area_M = 4 * np.pi * R ** 2
assert site_density * area_M < y * N               # reaction energy falls with mu
shifts = {}
for g_SI in (1.5, 1.8, 2.1):
    g_clean = g_SI * J_M2
    s_gas = s_ox - (g_clean - gamma_lowering(mu_bulk)) * v_M ** (2 / 3)
    root = brentq(lambda m: reaction_energy(N, m, g_clean - gamma_lowering(m)) / N,
                  -2.8, -1.0)
    shifts[g_SI] = root - mu_bulk
    assert np.sign(shifts[g_SI]) == np.sign(s_gas)
assert min(shifts.values()) < 0 < max(shifts.values())
adsorption = gamma_lowering(mu_bulk) * area_M / N

levels = np.arange(400)
quantum_lattice = 0.065
vibration_shift = -3 * y * kT * np.log(np.sum(np.exp(-levels * quantum_lattice / kT)))

print(f"Neglected effects at 5 nm, added to {base:.4f} eV/atom:")
print(f" elastic (K = {K_M:.0f}, {K_ox:.0f} GPa; stress = gamma): {elastic:+.5f}")
print(f" curvature of gamma (length {curvature_length} nm), at most +/-{curvature:.4f}")
print(f" surfaces warmed by {warming:.0f} K: {thermal:+.4f}")
print(f"  slopes: metal {slope_M*1e3:.1f}, oxide {slope_ox*1e3:.1f} mJ/m2/K (falling)")
print(f" oxide cube instead of sphere: {cube:+.4f}")
print(f" O on metal, {site_density} sites/nm2 at {site_energy} eV: {adsorption:+.4f}")
print(f"  gamma_M lowered by {gamma_lowering(mu_bulk)/J_M2:.3f} J/m2")
print(f"  surface term with adsorption = {base+adsorption:+.4f} eV/atom")
print(f"  O on metal surface {site_density*area_M:.0f}, O in oxide {y*N:.0f} atoms")
for g_SI, shift in shifts.items():
    print(f"  clean gamma_M {g_SI} J/m2: equilibrium mu shift {shift:+.4f} eV")
print(f" hollow oxide, void = metal core: {hollow:+.4f}")
print(f"  surface term with void = {base+hollow:+.4f} eV/atom")
print(f" O lattice vibrations ({quantum_lattice} eV): bulk shift {vibration_shift:+.4f}")
print(f"  factor on bulk and clean-surface p_eq = {np.exp(2*vibration_shift/(y*kT)):.3f}")
print("success")
```

It prints:

```
Lattice clusters: metal fcc, oxide units simple cubic
(energies in metal bond energies, lengths in metal bonds)
 oxide bond 1.9: s = -0.259; rule 'gamma*v' fails
  N = 400: surface term counted -0.168, formula -0.170
  N = 3200: surface term counted -0.084, formula -0.085
 oxide bond 2.6: s = 0.266; rule 'gamma' fails
  N = 400: surface term counted 0.176, formula 0.175
  N = 3200: surface term counted 0.088, formula 0.087
Copper-like example (rough inputs)
T = 700 K, kT = 0.06032 eV
v_M = 0.012 nm3, v_ox = 0.020 nm3 per metal atom
gamma_M = 1.8 J/m2, gamma_ox = 0.8 J/m2
1 J/m2 = 6.2415 eV/nm2; y = 0.5; bulk dh = -0.9 eV per metal atom
O2 bond = 0.121 nm, vibrational quantum = 0.196 eV
gamma*v^(2/3): metal 0.5889 eV, oxide 0.3679 eV, s = -0.2210 eV
largest gamma_ox for s < 0: 1.280 J/m2
smallest gamma_M for s < 0: 1.125 J/m2
mu_O at 1 Torr = -0.929 eV; bulk equilibrium -1.800 eV
bulk equilibrium pressure = 2.90e-13 Torr
R = 10.0 nm: N = 349066, surface term = -0.0152 eV/atom
  p_eq = 1.06e-13 Torr, p_eq/p_bulk = 0.366
R = 5.0 nm: N = 43633, surface term = -0.0304 eV/atom
  p_eq = 3.88e-14 Torr, p_eq/p_bulk = 0.134
R = 2.5 nm: N = 5454, surface term = -0.0607 eV/atom
  p_eq = 5.19e-15 Torr, p_eq/p_bulk = 0.018
at p_bulk/3: dg = 0.0166 eV/atom, clean-surface critical radius = 9.16 nm
5 nm metal, oxide radius 5.93 nm
 mean surface cost: metal 0.0809, oxide 0.0505 eV/atom
 surface cost of last metal atom = 0.0539 eV
Neglected effects at 5 nm, added to -0.0304 eV/atom:
 elastic (K = 140, 110 GPa; stress = gamma): +0.00010
 curvature of gamma (length 0.1 nm), at most +/-0.0049
 surfaces warmed by 400 K: +0.0011
  slopes: metal 0.2, oxide 0.1 mJ/m2/K (falling)
 oxide cube instead of sphere: +0.0122
 O on metal, 7.5 sites/nm2 at -2.3 eV: +0.0270
  gamma_M lowered by 0.601 J/m2
  surface term with adsorption = -0.0034 eV/atom
  O on metal surface 2356, O in oxide 21817 atoms
  clean gamma_M 1.5 J/m2: equilibrium mu shift +0.0227 eV
  clean gamma_M 1.8 J/m2: equilibrium mu shift -0.0075 eV
  clean gamma_M 2.1 J/m2: equilibrium mu shift -0.0377 eV
 hollow oxide, void = metal core: +0.0545
  surface term with void = +0.0242 eV/atom
 O lattice vibrations (0.065 eV): bulk shift -0.0377
  factor on bulk and clean-surface p_eq = 0.082
success
```
